# Electron dressing when the adiabatic polaron equations give no localised state: verification in Python

```python
# Froehlich limit of the adiabatic (ab initio) polaron equations versus the dynamic shift.
# Units: energy hbar*omega, length l = sqrt(hbar/(2 m omega)); eps_k = k^2,
# g_q^2 = 4 pi alpha/(L^3 q^2), cubic periodic cell of side L, q = 0 omitted.
# Adiabatic energy E = T - alpha*W, T kinetic, W = sum_G 4 pi |rho_G|^2/(L^3 G^2).
# Under test: E(L=inf) = -cP alpha^2; E = 0 (uniform) in small cells, proven for
# alpha L < 3 pi^3/Z4, unstable at alpha L = pi^3; dynamic shift -alpha s(L) with
# s = 1 - xi/L + 4 pi/L^3 - images; Sigma(k) = -alpha arcsin(k)/k; next order -c2 alpha^2.
# xi: simple cubic Madelung constant, Z4 = sum' |n|^-4, f_q = -g_q/(1+q^2).
import numpy as np
from math import pi, sqrt, gamma, factorial, log, atan, asin
from scipy import constants as C, fft, sparse
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, brentq
from scipy.sparse.linalg import eigsh

def show(label, value, unit, digits=4):
    print(f"{label} = {value:.{digits}f} {unit}")

# ---- lattice constants: theta function against direct sums
def epstein(s):
    th = lambda t: (1 + 2*sum(np.exp(-pi*n*n*t) for n in range(1, 6)))**3 - 1
    I = quad(lambda t: (t**(s-1) + t**(0.5-s))*th(t), 1, 40, epsabs=1e-13)[0]
    return (I + 1/(s-1.5) - 1/s)*pi**s/gamma(s)
xi, Z4 = -epstein(0.5), epstein(2.0)
n = np.arange(-60, 61)
cnt = np.bincount((n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2).ravel())[:3601]
Reff = (3*cnt.sum()/(4*pi))**(1/3)
m2 = np.arange(1, 3601.0); cnt = cnt[1:]
assert abs(np.sum(cnt/m2**2) + 4*pi/Reff - Z4) < 1e-4
sg, Lg = 1.5, 12.0
G2 = (2*pi/Lg)**2*m2
Wper = np.sum(cnt*4*pi/(Lg**3*G2)*np.exp(-sg**2*G2/2))
assert abs(Wper - (sqrt(2/pi)/sg - xi/Lg + 4*pi/3*1.5*sg**2/Lg**3)) < 1e-9

def s_direct(L):
    q2 = (2*pi/L)**2*m2
    return np.sum(cnt*4*pi/(L**3*q2*(1+q2))) + 2/pi*(pi/2 - atan(2*pi*Reff/L))
def s_formula(L):
    return 1 - xi/L + 4*pi/L**3 - np.sum(cnt*np.exp(-L*np.sqrt(m2))/(L*np.sqrt(m2)))
for L in (4.0, 10.0, 25.0):
    assert abs(s_direct(L) - s_formula(L)) < 1e-5

# ---- infinite crystal: radial self-consistent solution, u = r psi
def radial(alpha, h=0.02, npt=3000):
    r = h*np.arange(1, npt+1)
    rho = (r*np.exp(-r**2/18))**2; rho /= rho.sum()*h
    for it in range(600):
        phi = (np.cumsum(rho) - rho/2)*h/r + (np.cumsum((rho/r)[::-1])[::-1] - rho/r/2)*h
        e, v = eigh_tridiagonal(2/h**2 - 2*alpha*phi, -np.ones(npt-1)/h**2,
                                select='i', select_range=(0, 0))
        u = v[:, 0]/sqrt(h); change = np.abs(u*u - rho).max(); rho = u*u
        if change < 1e-9:
            break
    assert change < 1e-9
    T = np.sum(np.diff(np.concatenate(([0], u, [0])))**2)/h
    return T, np.sum(rho*phi)*h, e[0], np.sum(rho*r*r)*h
T1, W1, eps1, r2 = radial(1.0)
cP = W1 - T1
assert abs(2*T1/W1 - 1) < 1e-4 and abs(eps1/(-3*cP) - 1) < 1e-4
T2, W2, _, r2b = radial(2.0)
assert abs((2*W2 - T2)/(4*cP) - 1) < 2e-4 and abs(4*r2b/r2 - 1) < 1e-3
assert 1/(3*pi) < cP < 1.05/(3*pi)

# ---- periodic cell: plane-wave minimisation of the adiabatic functional
def operators(L, N):
    k = 2*pi*np.fft.fftfreq(N, L/N); kz = 2*pi*np.fft.rfftfreq(N, L/N)
    k2 = k[:, None, None]**2 + k[None, :, None]**2 + kz[None, None, :]**2
    ker = np.zeros_like(k2); ker[k2 > 0] = 4*pi/(L**3*k2[k2 > 0])
    return k2, ker
def parts(c, k2, ker):
    Kc = fft.irfftn(k2*fft.rfftn(c), c.shape)
    phi = fft.irfftn(ker*fft.rfftn(c*c), c.shape)*c.size
    return np.sum(c*Kc), np.sum(c*c*phi), Kc, phi
def gauss(L, N, w):
    x = (np.arange(N) - N//2)*L/N
    c = np.exp(-(x[:, None, None]**2 + x[None, :, None]**2 + x[None, None, :]**2)/(2*w*w))
    return c/np.linalg.norm(c)
def relax(alpha, L, c0):
    sh = c0.shape; k2, ker = operators(L, sh[0]); P = 1/np.sqrt(k2 + 0.3*alpha**2)
    mul = lambda a, w: fft.irfftn(w*fft.rfftn(a), sh)
    def fun(x):
        y = mul(x.reshape(sh), P); ny = np.linalg.norm(y); c = y/ny
        T, W, Kc, phi = parts(c, k2, ker)
        g = 2*(Kc - 2*alpha*phi*c - (T - 2*alpha*W)*c)/ny
        return T - alpha*W, mul(g, P).ravel()
    res = minimize(fun, 50*mul(c0, 1/P).ravel(), jac=True, method='L-BFGS-B',
                   options=dict(maxiter=300, ftol=1e-14, gtol=1e-11))
    y = mul(res.x.reshape(sh), P); c = y/np.linalg.norm(y)
    T, W, _, _ = parts(c, k2, ker)
    assert W <= T*L*Z4/(3*pi**3) + 1e-12
    return T - alpha*W, (c*c).max()*c.size, c   # energy, peak density / mean density
E48 = relax(1.0, 48.0, gauss(48.0, 32, 3.8))[0]
E48f = -cP + xi/48 - 4*pi*r2/(3*48.0**3)
assert abs(E48 - E48f) < 3e-5

def curvature(L, a=1e-3, N=8):
    c = (1 + a*np.cos(2*pi*np.arange(N)/N))[:, None, None]*np.ones((N, N, N))
    T, W, _, _ = parts(c/np.linalg.norm(c), *operators(L, N))
    return (T - W)/a**2
lam_inst = brentq(curvature, 20, 40)
assert abs(lam_inst - pi**3) < 1e-3

lam = 28.0
E, pk, c = relax(1.0, lam, gauss(lam, 20, 3.8))
assert E < 0 and pk > 5
hi, chi, pk_hi, lo = lam, c, pk, None
while pk > 2 and lam > 10:
    last_loc = lam; lam -= 0.5
    E, pk, c = relax(1.0, lam, c)
    if lo is None:
        if E < -1e-9: hi, chi, pk_hi = lam, c, pk
        else: lo = lam
first_unif = lam
for _ in range(6):
    mid = (lo + hi)/2
    E, pk, c = relax(1.0, mid, chi)
    if E < -1e-9: hi, chi, pk_hi = mid, c, pk
    else: lo = mid
lam_c = (lo + hi)/2
assert 3*pi**3/Z4 < first_unif and lam_c < pi**3 and pk_hi > 5   # discontinuous crossing

# ---- continuum perturbation theory by quadrature, q = tan(theta)
def nodes(npt, a, b):
    x, w = np.polynomial.legendre.leggauss(npt)
    return (a+b)/2 + (b-a)/2*x, (b-a)/2*w
th, wt = nodes(60, 0, pi/2); mu, wm = nodes(60, -1, 1)
sigma = lambda k: -(1/pi)*wt @ (1/(1 - 2*k*np.outer(np.sin(th)*np.cos(th), mu))) @ wm
c1 = -sigma(0.0)
assert abs(c1 - 1) < 1e-12 and abs(sigma(0.5) + asin(0.5)/0.5) < 1e-10
cm = -(sigma(1e-2) - sigma(0.0))/1e-4
assert abs(cm - 1/6) < 2e-5
cn = 2/pi*quad(lambda q: 1/(1+q*q)**2, 0, np.inf)[0]
assert abs(cn - 0.5) < 1e-8
ang = lambda A, B: A*A/B**3*np.arctanh(B/A) - A/B**2
assert abs(ang(4.0, 3.0) - 0.5*quad(lambda x: x*x/(4+3*x), -1, 1)[0]) < 1e-10
def c2_quad(npt):
    t, w = nodes(npt, 0, pi/2); q = np.tan(t); ws = w*np.sin(t)**2
    return 8/pi**2*ws @ ang(2 + q[:, None]**2 + q[None, :]**2, 2*np.outer(q, q)) @ ws
c2 = c2_quad(500)
assert abs(c2 - c2_quad(250)) < 3e-6
assert abs(c2 - (2*log(1+sqrt(2)) - 1.5*log(2) - sqrt(0.5))) < 1e-5

# ---- model parameters
mr, hw, einf, es, a0 = 0.3, 50.0, 4.0, 10.0, 4.0
ik = 1/einf - 1/es
Ry = C.physical_constants['Rydberg constant times hc in eV'][0]*1e3
def scales(hw_meV):
    Ej = hw_meV*1e-3*C.e; l = C.hbar/sqrt(2*mr*C.m_e*Ej)
    return C.e**2*ik/(8*pi*C.epsilon_0*l*Ej), l*1e10
alpha, lA = scales(hw); alpha2 = scales(2*hw)[0]
assert abs(alpha**2*hw/(mr*Ry*ik**2) - 1) < 1e-7
Ls, Lb = 40*a0/lA, 100*a0/lA
small = [relax(alpha, Ls, gauss(Ls, 16, w)) for w in (1.0, 1.5, 2.5)]
assert all(abs(r[0]) < 1e-9 and r[1] < 1.001 for r in small)
Eb, pkb, _ = relax(alpha, Lb, gauss(Lb, 24, 2.8))
Ebf = -cP*alpha**2 + alpha*xi/Lb - 4*pi*r2/(3*alpha*Lb**3)
assert pkb > 5 and abs(Eb - Ebf) < 5e-4 and alpha*s_direct(Lb) > -Eb

# ---- exact diagonalisation with at most eight phonons, six shortest q of the small cell, total momentum zero
q0 = 2*pi/Ls
qv = q0*np.vstack([np.eye(3), -np.eye(3)])
def occ(modes, left):
    if modes == 0: return [()]
    return [(j,) + t for j in range(left+1) for t in occ(modes-1, left-j)]
basis = occ(6, 8); idx = {b: i for i, b in enumerate(basis)}; nb = np.array(basis)
H0 = sparse.diags(np.sum((nb @ qv)**2, axis=1) + nb.sum(axis=1))
low = []
for j in range(6):
    tr = [(idx[b[:j] + (b[j]-1,) + b[j+1:]], i, sqrt(b[j])) for i, b in enumerate(basis) if b[j]]
    R_, C_, V_ = zip(*tr)
    low.append(sparse.csr_matrix((V_, (R_, C_)), shape=(len(basis),)*2))
X = sum(low); X = X + X.T
fac = np.array([[factorial(j) for j in b] for b in basis], float).prod(axis=1)
def six(al):
    g = sqrt(4*pi*al/(Ls**3*q0**2)); f = -g/(1+q0**2); H = (H0 + g*X).tocsr()
    coh = f**nb.sum(axis=1)/np.sqrt(fac); coh /= np.linalg.norm(coh)
    e, v = eigsh(H, k=1, which='SA', v0=coh, tol=0); v = v[:, 0]
    E4 = -2*f**4*sum((p @ q)**2/(2 + (p+q) @ (p+q)) for p in qv for q in qv)
    return e[0], -6*g*g/(1+q0**2), E4, v @ (low[0] @ v), f, coh @ (H @ coh)
ratio = lambda r: (r[0] - r[1])/r[2]
ra, rb = six(0.2), six(0.1)
assert abs(2*ratio(rb) - ratio(ra) - 1) < 3e-3 and abs(ra[3]/ra[4] - 1) < 1e-2
strong, ex = six(10.0), six(alpha)
for r in (strong, ex):
    assert abs(r[5] - r[1]) < 1e-4 and r[0] < r[1]
assert alpha*Ls < pi**3/2   # proven range of zero adiabatic energy for six modes

show("Madelung xi", xi, "", 5); show("Z4", Z4, "")
show("Pekar cP", cP, "hw", 5); show("Gaussian 1/(3 pi)", 1/(3*pi), "hw", 5)
show("Pekar T at alpha=1 on the radial mesh", T1, "hw", 5); show("Pekar W at alpha=1", W1, "1/l", 5)
show("Pekar eigenvalue at alpha=1 on the radial mesh", eps1, "hw", 5); show("Pekar <r^2> at alpha=1", r2, "l^2", 2)
show("E plane waves, alpha=1, L=48", E48, "hw", 5); show("E large-L formula", E48f, "hw", 5)
show("proven uniform below alpha L", 3*pi**3/Z4, "l", 3)
show("first uniform result, alpha L", first_unif, "l", 1)
show("last localised result, alpha L", last_loc, "l", 1)
show("crossing E=0, alpha L", lam_c, "l", 2); show("peak/mean density at crossing", pk_hi, "", 1)
show("linear instability, alpha L", lam_inst, "l", 3)
show("shift coefficient", c1, "hw", 5); show("mass coefficient", cm, "", 4)
show("phonon number coefficient", cn, "", 4); show("c2", c2, "hw", 5)
show("crossover alpha* = 1/cP", 1/cP, "", 3)
print(f"inputs: m = {mr} me, hw = {hw} meV, eps_inf = {einf}, eps_s = {es}, a = {a0} A")
show("1/kappa", ik, "", 3); show("alpha", alpha, ""); show("l", lA, "A", 2)
show("dynamic -alpha hw", -c1*alpha*hw, "meV", 2); show("adiabatic -cP alpha^2 hw", -cP*alpha**2*hw, "meV", 2)
show("ratio cP alpha", cP*alpha, ""); show("next order -c2 alpha^2 hw", -c2*alpha**2*hw, "meV", 2)
show("weak coupling through alpha^2", -(c1*alpha + c2*alpha**2)*hw, "meV", 2)
show("m*/m first order", 1 + cm*alpha, "", 3); show("phonon number", cn*alpha, "", 3)
show("Pekar rms radius", sqrt(r2)/alpha*lA, "A", 1)
show("hw doubled: dynamic", -alpha2*2*hw, "meV", 2); show("hw doubled: adiabatic", -cP*alpha2**2*2*hw, "meV", 2)
show("critical side", lam_c/alpha*lA, "A", 0); show("critical side", lam_c/alpha*lA/a0, "cells", 1)
show("40^3: L", Ls, "l", 3); show("40^3: alpha L", alpha*Ls, "l", 2)
show("40^3: largest |E adiabatic|", max(abs(r[0]) for r in small)*hw, "meV", 6)
show("40^3: s(L)", s_direct(Ls), ""); show("40^3: dynamic", -alpha*s_direct(Ls)*hw, "meV", 2)
show("100^3: L", Lb, "l", 3); show("100^3: alpha L", alpha*Lb, "l", 2)
show("100^3: E adiabatic", Eb*hw, "meV", 2); show("100^3: large-L formula", Ebf*hw, "meV", 2)
show("100^3: s(L)", s_direct(Lb), ""); show("100^3: dynamic", -alpha*s_direct(Lb)*hw, "meV", 2)
show("six modes: q", q0, "1/l"); show("six modes: proven uniform below alpha L", pi**3/2, "l", 2)
show("six modes: exact", ex[0]*hw, "meV", 3); show("six modes: E2", ex[1]*hw, "meV", 3)
show("six modes: E4", ex[2]*hw, "meV", 3)
show("six modes: <a_q> exact", ex[3], ""); show("six modes: f_q", ex[4], "")
show("six modes, alpha=10: at most eight phonons", strong[0], "hw"); show("six modes, alpha=10: bound", strong[1], "hw")
print("all good")
```

It prints:

```
Madelung xi = 2.83730 
Z4 = 16.5323 
Pekar cP = 0.10851 hw
Gaussian 1/(3 pi) = 0.10610 hw
Pekar T at alpha=1 on the radial mesh = 0.10852 hw
Pekar W at alpha=1 = 0.21703 1/l
Pekar eigenvalue at alpha=1 on the radial mesh = -0.32555 hw
Pekar <r^2> at alpha=1 = 21.48 l^2
E plane waves, alpha=1, L=48 = -0.05022 hw
E large-L formula = -0.05022 hw
proven uniform below alpha L = 5.626 l
first uniform result, alpha L = 23.0 l
last localised result, alpha L = 23.5 l
crossing E=0, alpha L = 24.46 l
peak/mean density at crossing = 46.2 
linear instability, alpha L = 31.006 l
shift coefficient = 1.00000 hw
mass coefficient = 0.1667 
phonon number coefficient = 0.5000 
c2 = 0.01592 hw
crossover alpha* = 1/cP = 9.215 
inputs: m = 0.3 me, hw = 50.0 meV, eps_inf = 4.0, eps_s = 10.0, a = 4.0 A
1/kappa = 0.150 
alpha = 1.3553 
l = 15.94 A
dynamic -alpha hw = -67.76 meV
adiabatic -cP alpha^2 hw = -9.97 meV
ratio cP alpha = 0.1471 
next order -c2 alpha^2 hw = -1.46 meV
weak coupling through alpha^2 = -69.23 meV
m*/m first order = 1.226 
phonon number = 0.678 
Pekar rms radius = 54.5 A
hw doubled: dynamic = -95.83 meV
hw doubled: adiabatic = -9.97 meV
critical side = 288 A
critical side = 71.9 cells
40^3: L = 10.039 l
40^3: alpha L = 13.61 l
40^3: largest |E adiabatic| = 0.000000 meV
40^3: s(L) = 0.7298 
40^3: dynamic = -49.45 meV
100^3: L = 25.098 l
100^3: alpha L = 34.02 l
100^3: E adiabatic = -2.52 meV
100^3: large-L formula = -2.52 meV
100^3: s(L) = 0.8877 
100^3: dynamic = -60.16 meV
six modes: q = 0.6259 1/l
six modes: proven uniform below alpha L = 15.50 l
six modes: exact = -9.298 meV
six modes: E2 = -9.263 meV
six modes: E4 = -0.035 meV
six modes: <a_q> exact = -0.1501 
six modes: f_q = -0.1490 
six modes, alpha=10: at most eight phonons = -1.4031 hw
six modes, alpha=10: bound = -1.3669 hw
all good
```
